**All-electron structure factors as plane-wave part plus sphere corrections**

The program evaluates \(F(\mathbf G)=\int n\,e^{i\mathbf G\cdot\mathbf r}d^3r\) as the FFT \(\tilde F\) of a smooth density \(\tilde n\) plus sphere terms \(e^{i\mathbf G\cdot\mathbf R_a}4\pi i^LY_{LM}(\hat{\mathbf G})\int\Delta n_{LM}j_L(Gr)r^2dr\) with \(\Delta n=n-\tilde n\) (PAW form), and with the step function and the full \(n_{LM}\) (LAPW form). The model is a simple-cubic array (\(a=7\) bohr, sphere radius 1 bohr) of unperturbed CO molecules at PBE/cc-pVDZ, and the reference is the analytic transform of the Gaussian-basis density. It asserts the orthonormality of the harmonics, the Rayleigh expansion, the closed-form transforms of the sphere and of the compensation charge \(\hat n\), the sign convention, \(F(0)=14\), and agreement with the reference within \(2\times10^{-4}\) e (PAW, all listed vectors) and \(10^{-3}\) e (LAPW, the tabulated ones). It also asserts the larger LAPW error at \(L_{\max}=4\), three orderings of the \(R\) factors, the small-\(q\) moment series, and the law \(-(q^2/6)\sum_ae^{i\mathbf q\cdot\mathbf R_a}M_2^a\) with \(M_2=\int r^2(\Delta n-\hat n)d^3r\). The output shows errors near \(3\times10^{-6}\) e for both full forms. For \(\sin\theta/\lambda\le1\) Å\(^{-1}\), \(R\) is 87% with the valence pseudo-density alone, 3.2% with the core added and 1.7% with core and compensation, and the measured small-\(q\) exponent is 1.99.

## Numerical check

```python
# Result under test (atomic units), F(G) = int_cell n(r) exp(+iG.r) d3r :
#  PAW : F = Ft(G) + sum_a e^{iG.Ra} sum_LM 4pi i^L Y_LM(G^) int dn_LM j_L(Gr) r^2 dr
#  LAPW: F = Ft(G) - sum_a sum_G' Ft(G')/V e^{i(G-G').Ra} 4pi rc^3 j1(x)/x  (x=|G-G'|rc)
#            + same sphere sum with the full density n_LM
# Ft = transform of the smooth pseudo-density nt (= n outside spheres), dn = n - nt,
# nhat = compensation charge with the multipoles Q_LM of dn, M2 = int r^2 (dn-nhat) d3r.
# Model: simple-cubic array of unperturbed CO molecules (PBE/cc-pVDZ).
# Reference: analytic Fourier transform of the Gaussian-basis density.
import numpy as np
from math import factorial, pi, sqrt, log
from scipy.special import lpmv, spherical_jn, beta
from scipy.constants import physical_constants
from pyscf import gto, dft
from pyscf.gto import ft_ao

bohr_A = physical_constants['Bohr radius'][0]*1e10
a, N, rc, K, LMAX, bond = 7.0, 48, 1.0, 4, 14, 2.13
h, V, b = a/N, a**3, 2*pi/a
i0 = np.array([12, 6, 3])
axis = np.array([2., 3., 6.])/7
R = np.array([i0*h - 0.5*bond*axis, i0*h + 0.5*bond*axis])
mol = gto.M(atom=[['C', tuple(R[0])], ['O', tuple(R[1])]], basis='cc-pvdz', unit='Bohr', verbose=0)
mf = dft.RKS(mol); mf.xc = 'pbe'; mf.chkfile = None; mf.conv_tol = 1e-10
mf.kernel()
assert mf.converged and mf.mo_energy[1] < -5 < mf.mo_energy[2]
C = mf.mo_coeff[:, :7]
dm_core, dm_all = 2*C[:, :2] @ C[:, :2].T, 2*C @ C.T

def reference(q):  # analytic transforms (total, core)
    ft = ft_ao.ft_aopair(mol, np.ascontiguousarray(-np.atleast_2d(q), dtype=float))
    return np.einsum('gij,ij->g', ft, dm_all), np.einsum('gij,ij->g', ft, dm_core)

helper = gto.M(atom='C 0 0 0', basis={'C': [[l, [1.0, 1.0]] for l in range(3)]}, unit='Bohr', verbose=0)
loc = mol.ao_loc_nr()
def replace_own(ao, pts, smooth):  # rebuild each atom's own functions inside its sphere
    for at in range(2):
        d = pts - R[at]; u = (d*d).sum(1)
        idx = np.where(u < rc*rc)[0]
        if idx.size == 0:
            continue
        u = u[idx]
        S = helper.eval_gto('GTOval_sph', np.ascontiguousarray(d[idx]))*np.exp(u)[:, None]
        for ib in range(mol.nbas):
            if mol.bas_atom(ib) != at:
                continue
            l, al, nc = mol.bas_angular(ib), mol.bas_exp(ib), mol.bas_nctr(ib)
            p = mol._bas[ib, gto.PTR_COEFF]
            cs = mol._env[p:p + nc*len(al)].reshape(nc, len(al))
            if smooth:
                x = np.outer(rc*rc - u, al)
                prim = np.exp(-al*rc*rc)*sum(x**k/factorial(k) for k in range(K + 1))
            else:
                prim = np.exp(-np.outer(u, al))
            Sl = S[:, l*l:(l + 1)**2]/gto.gto_norm(l, 1.0)
            for c in range(nc):
                j = loc[ib] + c*(2*l + 1)
                ao[idx, j:j + 2*l + 1] = (prim @ cs[c])[:, None]*Sl
    return ao

def density(pts, smooth):  # returns (core, valence)
    pts = np.ascontiguousarray(pts)
    ao = np.array(mol.eval_gto('GTOval_sph', pts))
    if smooth:
        ao = replace_own(ao, pts, True)
    mo2 = 2*(ao @ C)**2
    return mo2[:, :2].sum(1), mo2[:, 2:].sum(1)

def ylm(v):
    v = np.atleast_2d(v).astype(float)
    n = np.linalg.norm(v, axis=1)
    ct = np.clip(np.where(n > 0, v[:, 2]/np.where(n > 0, n, 1), 1.0), -1, 1)
    ph = np.arctan2(v[:, 1], v[:, 0])
    Y = np.zeros(((LMAX + 1)**2, len(v)))
    for L in range(LMAX + 1):
        for m in range(L + 1):
            P = sqrt((2*L + 1)/(4*pi)*factorial(L - m)/factorial(L + m))*lpmv(m, L, ct)
            if m == 0:
                Y[L*L + L] = P
            else:
                Y[L*L + L + m] = sqrt(2)*P*np.cos(m*ph)
                Y[L*L + L - m] = sqrt(2)*P*np.sin(m*ph)
    return Y

# sphere quadrature
t, w = np.polynomial.legendre.leggauss(64); t = 0.5*(t + 1)
r, wr = rc*t**3, 1.5*rc*t**2*w
ct, wt = np.polynomial.legendre.leggauss(16); ph = 2*pi*np.arange(32)/32
st = np.sqrt(1 - ct**2)
U = np.stack([np.outer(st, np.cos(ph)), np.outer(st, np.sin(ph)), np.outer(ct, np.ones(32))], -1).reshape(-1, 3)
wa = np.repeat(wt, 32)*2*pi/32
YU = ylm(U)
Lof = np.repeat(np.arange(LMAX + 1), 2*np.arange(LMAX + 1) + 1)
assert abs((YU*wa) @ YU.T - np.eye(len(YU))).max() < 1e-10
qt = 3.0*np.array([1., -2., 2.])/3
ray = sum(4*pi*1j**L*spherical_jn(L, 3.0*0.9)*(ylm(qt)[Lof == L, 0] @ YU[Lof == L]) for L in range(LMAX + 1))
assert abs(ray - np.exp(1j*0.9*U @ qt)).max() < 1e-7            # Rayleigh expansion
def ball(q):
    x = np.maximum(q*rc, 1e-6)
    return 4*pi*rc**3*spherical_jn(1, x)/x
local = (r[:, None, None]*U[None]).reshape(-1, 3)
wvol = np.outer(wr*r*r, wa).ravel()
assert abs(wvol @ np.exp(1j*local @ (qt*5/3)) - ball(5.0)) < 1e-9  # step-function transform
shape = [(r/rc)**L*(1 - (r/rc)**2)**3/(0.5*beta(L + 1.5, 4)*rc**(L + 3)) for L in range(3)]
for L in range(3):
    assert abs(wr @ (shape[L]*r**(L + 2)) - 1) < 1e-10
    k = 4.3*rc
    closed = 48*spherical_jn(L + 4, k)/k**4/(0.5*beta(L + 1.5, 4)*rc**L)
    assert abs(wr @ (shape[L]*spherical_jn(L, 4.3*r)*r*r) - closed) < 1e-10
chk = local[::37] + R[1]
ao0 = np.array(mol.eval_gto('GTOval_sph', chk))
assert abs(replace_own(ao0.copy(), chk, False) - ao0).max() < 1e-8  # radial x angular rebuild

project = lambda f: ((f.reshape(len(r), -1)*wa) @ YU.T).T           # -> (LM, r)
dc, dv, full = [], [], []
for at in range(2):
    pts = local + R[at]
    nc_, nv_ = density(pts, False); tc, tv = density(pts, True)
    dc.append(project(nc_ - tc)); dv.append(project(nv_ - tv))
    tot = nc_ + nv_
    for T in np.vstack([np.eye(3), -np.eye(3)])*a:                  # face neighbours' tails
        tot = tot + sum(density(pts - T, False))
    full.append(project(tot))
dc, dv, full = map(np.array, (dc, dv, full))

def compensation(d, lhat):
    out = np.zeros_like(d)
    for i in range((lhat + 1)**2):
        out[:, i] = np.outer(d[:, i] @ (wr*r**(Lof[i] + 2)), shape[Lof[i]])
    return out

def sphere_terms(fields, q):  # each result: (atom, L, q)
    q = np.atleast_2d(q); Y = ylm(q); g = np.linalg.norm(q, axis=1)
    phase = np.exp(1j*R @ q.T)
    res = [np.zeros((2, LMAX + 1, len(q)), complex) for _ in fields]
    for L in range(LMAX + 1):
        J = spherical_jn(L, np.outer(r, g))*(wr*r*r)[:, None]
        for f, o in zip(fields, res):
            o[:, L] = 4*pi*1j**L*phase*np.einsum('amg,mg->ag', f[:, Lof == L] @ J, Y[Lof == L])
    return res

# pseudo-density on a doubled box, folded into the cell
ax = [(np.arange(2*N) - N + i0[d])*h for d in range(3)]
boxc, boxv = np.empty((2*N,)*3), np.empty((2*N,)*3)
for s0 in range(0, 2*N, 8):
    pts = np.stack(np.meshgrid(ax[0][s0:s0 + 8], ax[1], ax[2], indexing='ij'), -1).reshape(-1, 3)
    c_, v_ = density(pts, True)
    boxc[s0:s0 + 8], boxv[s0:s0 + 8] = c_.reshape(8, 2*N, 2*N), v_.reshape(8, 2*N, 2*N)
cellft = lambda x: V*np.fft.ifftn(np.roll(x.reshape(2, N, 2, N, 2, N).sum((0, 2, 4)), tuple(i0), (0, 1, 2)))
Ftc, Ftv = cellft(boxc), cellft(boxv)
def direct(box, q):
    e = [np.exp(1j*q[d]*ax[d]) for d in range(3)]
    return h**3*(e[0] @ ((box @ e[2]) @ e[1]))

sel = [(1, 0, 0), (1, 1, 1), (2, -1, 3), (4, 2, 1), (5, 4, 3), (8, 5, 4)]
Gmax = 4*pi*1.0*bohr_A
rng = range(-8, 9)
shell = [(i, j, k) for i in rng for j in rng for k in rng
         if (i, j, k) > (0, 0, 0) and b*sqrt(i*i + j*j + k*k) <= Gmax]
hkl = np.array([(0, 0, 0)] + sel + shell); G = b*hkl; ns = 1 + len(sel)
Fref, Fcore = reference(G)
e_small = 1e-4*axis                                                 # sign convention via <r>
rmean = np.einsum('xij,ij->x', mol.intor('int1e_r'), dm_all)
assert abs(reference(e_small)[0][0].imag/(e_small @ rmean) - 1) < 1e-5
pick = lambda F: F[hkl[:, 0] % N, hkl[:, 1] % N, hkl[:, 2] % N]
Fv, Fc = pick(Ftv), pick(Ftc)
hv = compensation(dv, 2)
Tc, Tv, Th = sphere_terms([dc, dv, hv], G)
paw = Fv + Fc + np.cumsum((Tc + Tv).sum(0), 0)
assert abs(paw[-1, 0] - 14) < 1e-4 and abs(Fref[0] - 14) < 1e-8
errpaw = abs(paw[-1] - Fref).max()
assert errpaw < 2e-4          # box tail, FFT aliasing
assert abs(Fc + Tc.sum((0, 1)) - Fcore).max() < 2e-4

fr = np.fft.fftfreq(N, 1.0/N)*b
Gp = np.stack(np.meshgrid(fr, fr, fr, indexing='ij'), -1).reshape(-1, 3)
cpw = (Ftc + Ftv).ravel()/V
inter = np.zeros(ns, complex)
for n in range(ns):
    dq = G[n] - Gp; th = ball(np.linalg.norm(dq, axis=1))
    inter[n] = Fv[n] + Fc[n] - sum(np.sum(cpw*np.exp(1j*dq @ R[at])*th) for at in range(2))
lapw = inter + np.cumsum(sphere_terms([full], G[:ns])[0].sum(0), 0)
eL = abs(lapw - Fref[:ns]).max(1); eP = abs(paw[:, :ns] - Fref[:ns]).max(1)
assert eL[-1] < 1e-3          # truncated G' convolution with the step function
assert eP[0] > 10*eP[-1] and eL[4] > eP[4]

def series(d, q, order):      # small-q expansion from radial moments
    g = np.linalg.norm(q); Y = ylm(q)[:, 0]; s = 0
    for L in range(order + 1):
        for k in range((order - L)//2 + 1):
            dfac = np.prod(np.arange(2*L + 2*k + 1, 0, -2, dtype=float))
            mom = (d[:, Lof == L] @ (wr*r**(L + 2*k + 2))) @ Y[Lof == L]
            s += 4*pi*1j**L*(-1)**k*g**(L + 2*k)/(2**k*factorial(k)*dfac)*(np.exp(1j*R @ q) @ mom)
    return s
M2 = lambda d: sqrt(4*pi)*d[:, 0] @ (wr*r**4)

print(f"a={a} bohr, V={V:.1f} bohr^3, N={N}, rc={rc} bohr, K={K}, LMAX={LMAX}, bond={bond} bohr")
print(f"R_C={np.round(R[0],4)} bohr, R_O={np.round(R[1],4)} bohr, E_PBE={mf.e_tot:.5f} Ha")
print(f"2pi/a={b:.4f} 1/bohr, pi/h={pi/h:.2f} 1/bohr, 1 bohr={bohr_A:.6f} A")
Q = lambda d: sqrt(4*pi)*d[:, 0] @ (wr*r*r)
print(f"pseudo charge (e): valence {Fv[0].real:.5f}, core {Fc[0].real:.5f}")
print(f"sphere charge dn (e): val C {Q(dv)[0]:.5f} O {Q(dv)[1]:.5f}; core C {Q(dc)[0]:.5f} O {Q(dc)[1]:.5f}")
print(f"F(000) (e): PAW {paw[-1,0].real:.5f}, LAPW {lapw[-1,0].real:.5f} (interstitial {inter[0].real:.5f})")
z = lambda c: f"{c.real:+.5f}{c.imag:+.5f}i"
print("hkl | G (1/bohr) | s (1/A) | F ref | F PAW | F LAPW (e)")
for n in range(1, ns):
    g = np.linalg.norm(G[n])
    print(f"{sel[n-1]} {g:.3f} {g/(4*pi*bohr_A):.3f} {z(Fref[n])} {z(paw[-1,n])} {z(lapw[-1,n])}")
n = 3
print(f"terms of {sel[n-1]} (e): Ft_val {z(Fv[n])}, Ft_core {z(Fc[n])}")
for L in range(5):
    print(f"  L={L}: C {z((Tc+Tv)[0,L,n])}  O {z((Tc+Tv)[1,L,n])}")
print(f"max|PAW-ref| over {len(hkl)} vectors: {errpaw:.1e} e")
for L in (0, 2, 4, 6, 8, LMAX):
    print(f"Lmax={L}: max error on table reflections PAW {eP[L]:.1e} e, LAPW {eL[L]:.1e} e")
Fh = Th.sum((0, 1))
var = {'nt_v': Fv, 'nt_v+nhat_v': Fv + Fh, 'nt_v+core': Fv + Fcore,
       'nt_v+nhat_v+core': Fv + Fh + Fcore, 'full PAW': paw[-1]}
print("|F| (e): ref, nt_v, nt_v+nhat_v, nt_v+core, nt_v+nhat_v+core")
for n in range(1, ns):
    print(f"{sel[n-1]} {abs(Fref[n]):.4f} " + " ".join(f"{abs(F[n]):.4f}" for F in list(var.values())[:4]))
Rf = {}
for name, F in var.items():
    Rf[name] = abs(abs(F[ns:]) - abs(Fref[ns:])).sum()/abs(Fref[ns:]).sum()
    print(f"{name}: R(s<=1/A, {len(shell)} refl) = {100*Rf[name]:.4f} %, max|dF| = {abs(F[ns:]-Fref[ns:]).max():.4f} e")
assert Rf['nt_v'] > Rf['nt_v+nhat_v+core'] > 10*Rf['full PAW']
assert Rf['nt_v+nhat_v'] > Rf['nt_v+nhat_v+core']

# small-q law, valence part, generic direction; error measured from analytic FT and grid sum
q = 0.4*np.array([1., 2., 2.])/3
ra, rcore = reference(q)
for lhat in (0, 2):
    nh = compensation(dv, lhat)
    E = ra[0] - rcore[0] - direct(boxv, q) - sphere_terms([nh], q)[0].sum()
    S = series(dv - nh, q, 3)
    scale = abs(M2(dv - nh)).sum()*0.16/6 + abs(S)
    assert abs(E - S) < 0.05*scale + 5e-5   # O(q^4) terms and box tail
    print(f"val, q=0.4/bohr, Lhat={lhat}: error {z(E)}, series q^3 {z(S)}, |order<=1| {abs(series(dv-nh,q,1)):.1e} e")
print(f"M2 valence (e bohr^2): C {M2(dv-hv)[0]:.5f}, O {M2(dv-hv)[1]:.5f}")
# core+valence compensated up to L=2, q perpendicular to the bond: error ~ -q^2/6 sum M2
ht = compensation(dc + dv, 2); m2 = M2(dc + dv - ht)
print(f"M2 core+valence (e bohr^2): C {m2[0]:.5f}, O {m2[1]:.5f}")
Es = []
for g in (0.3, 0.6):
    q = g*np.array([3., -2., 0.])/sqrt(13)
    E = reference(q)[0][0] - direct(boxv + boxc, q) - sphere_terms([ht], q)[0].sum()
    law = -g*g/6*(np.exp(1j*R @ q) @ m2)
    assert abs(E - law) < 0.03*abs(law) + 5e-5
    Es.append(abs(E))
    print(f"total, q={g}/bohr: |error| {abs(E):.5f} e, |q^2 law| {abs(law):.5f} e")
expo = log(Es[1]/Es[0])/log(2)
assert abs(expo - 2) < 0.1
print(f"measured exponent of the compensated error: {expo:.3f}")
print("all tests passed")
```

Running it gives:

```
a=7.0 bohr, V=343.0 bohr^3, N=48, rc=1.0 bohr, K=4, LMAX=14, bond=2.13 bohr
R_C=[ 1.4457  0.4186 -0.4754] bohr, R_O=[2.0543 1.3314 1.3504] bohr, E_PBE=-113.19393 Ha
2pi/a=0.8976 1/bohr, pi/h=21.54 1/bohr, 1 bohr=0.529177 A
pseudo charge (e): valence 9.85130, core 0.33959
sphere charge dn (e): val C 0.03890 O 0.10980; core C 1.72281 O 1.93759
F(000) (e): PAW 14.00000, LAPW 14.00000 (interstitial 6.20985)
hkl | G (1/bohr) | s (1/A) | F ref | F PAW | F LAPW (e)
(1, 0, 0) 0.898 0.135 -0.54361+11.06138i -0.54361+11.06137i -0.54361+11.06137i
(1, 1, 1) 1.555 0.234 -1.21909-1.71996i -1.21909-1.71996i -1.21909-1.71996i
(2, -1, 3) 3.359 0.505 +3.21494+0.95330i +3.21494+0.95330i +3.21494+0.95330i
(4, 2, 1) 4.113 0.619 +1.05913-2.91459i +1.05913-2.91459i +1.05913-2.91459i
(5, 4, 3) 6.347 0.954 +1.53589-0.83066i +1.53589-0.83066i +1.53589-0.83066i
(8, 5, 4) 9.198 1.383 +0.65951-0.21810i +0.65951-0.21810i +0.65951-0.21810i
terms of (2, -1, 3) (e): Ft_val +0.33612-0.13873i, Ft_core +0.13952+0.13066i
  L=0: C +0.91303+1.24909i  O +1.83277-0.28487i
  L=1: C -0.00460+0.00336i  O -0.00089-0.00574i
  L=2: C -0.00041-0.00057i  O -0.00059+0.00009i
  L=3: C -0.00000+0.00000i  O -0.00000-0.00001i
  L=4: C -0.00000-0.00000i  O -0.00000+0.00000i
max|PAW-ref| over 878 vectors: 2.7e-06 e
Lmax=0: max error on table reflections PAW 1.4e-02 e, LAPW 9.7e-02 e
Lmax=2: max error on table reflections PAW 1.7e-05 e, LAPW 1.1e-02 e
Lmax=4: max error on table reflections PAW 2.7e-06 e, LAPW 1.9e-03 e
Lmax=6: max error on table reflections PAW 2.7e-06 e, LAPW 8.0e-05 e
Lmax=8: max error on table reflections PAW 2.7e-06 e, LAPW 9.8e-06 e
Lmax=14: max error on table reflections PAW 2.7e-06 e, LAPW 3.0e-06 e
|F| (e): ref, nt_v, nt_v+nhat_v, nt_v+core, nt_v+nhat_v+core
(1, 0, 0) 11.0747 7.1262 7.2656 10.9324 11.0716
(1, 1, 1) 2.1082 1.9654 2.0299 2.0422 2.1074
(2, -1, 3) 3.3533 0.3636 0.4297 3.2529 3.3243
(4, 2, 1) 3.1011 0.0504 0.0832 3.0016 3.0592
(5, 4, 3) 1.7461 0.0821 0.0737 1.7001 1.7068
(8, 5, 4) 0.6946 0.0209 0.0218 0.6679 0.6670
nt_v: R(s<=1/A, 871 refl) = 87.0953 %, max|dF| = 4.0266 e
nt_v+nhat_v: R(s<=1/A, 871 refl) = 86.9186 %, max|dF| = 3.8892 e
nt_v+core: R(s<=1/A, 871 refl) = 3.1946 %, max|dF| = 0.1438 e
nt_v+nhat_v+core: R(s<=1/A, 871 refl) = 1.6698 %, max|dF| = 0.0713 e
full PAW: R(s<=1/A, 871 refl) = 0.0000 %, max|dF| = 0.0000 e
val, q=0.4/bohr, Lhat=0: error +0.00108+0.00064i, series q^3 +0.00108+0.00064i, |order<=1| 7.3e-04 e
val, q=0.4/bohr, Lhat=2: error +0.00049+0.00034i, series q^3 +0.00049+0.00034i, |order<=1| 2.4e-16 e
M2 valence (e bohr^2): C -0.01132, O -0.01295
M2 core+valence (e bohr^2): C -0.35680, O -0.44753
total, q=0.3/bohr: |error| 0.01204 e, |q^2 law| 0.01207 e
total, q=0.6/bohr: |error| 0.04787 e, |q^2 law| 0.04826 e
measured exponent of the compensated error: 1.991
all tests passed
```
